When a gated two-valley channel begins to fill its Q valleys

**Problem**

A gate draws electrons into a two-dimensional semiconductor channel. The lowest conduction states lie in two equivalent K valleys. Each is spin-degenerate, isotropic and parabolic, with effective mass m = 0.5 m₀, where m₀ is the free-electron mass. Another set of minima, the Q valleys, lies Δ = 0.1 eV above the K minima.

(a) At zero temperature, at what electron density n_on does filling of the Q valleys begin?

(b) How is charge added beyond that density shared, if there are six Q valleys, each with one spin branch of mass 0.6 m₀?

(c) What oxide field and gate voltage does the onset require, with a single gate behind 5 nm of HfO₂ of relative permittivity 20?

(d) What remains of the onset at 300 K?

Take the electrons as noninteracting and Δ as fixed while the gate voltage changes. Energies are measured from the K minimum, and n is the number of mobile electrons per area.

**A tempting solution of (a)**

The density of states of a two-dimensional electron gas, per area and energy, is the constant

m/(πħ²).

The channel has two spins and two valleys, a degeneracy of four. The K valleys must be filled up to the energy Δ, so

n = 4 × mΔ/(πħ²).

With ħ²/m₀ = 0.0762 eV nm², this is

n = 4 × 0.5 × 0.1/(π × 0.0762) nm⁻² = 0.835 nm⁻² = 8.35 × 10¹³ cm⁻².

The filling condition is right: the K valleys do have to be filled up to Δ. The units are right as well, so a dimensional check finds nothing wrong. The fault lies in the factor 4, and it shows once the states are counted from the start.

**Where the factor goes wrong**

Take a square channel of side L and area A = L², with periodic boundary conditions. A plane wave must repeat after a distance L in each direction, so each component of its wave vector is an integer multiple of 2π/L. One orbital state therefore occupies an area (2π/L)² = 4π²/A in wave-vector space.

At zero temperature the electrons of one spin in one valley fill a disc of radius k_F around the valley minimum. When the disc holds many states, their number is the disc area divided by the area per state:

N₁ = πk_F² / (4π²/A) = A k_F²/(4π).

The density for one spin and one valley is thus k_F²/(4π). The Fermi energy is E_F = ħ²k_F²/(2m), so k_F² = 2mE_F/ħ², and

n₁ = (1/4π)(2mE_F/ħ²) = mE_F/(2πħ²).

The density of states for one spin and one valley is the derivative of n₁ with respect to E_F, which is m/(2πħ²). The expression m/(πħ²) is twice as large because it already contains both spins. Multiplying it by four counts spin twice. It should be multiplied by the number of valleys, two.

**Solution of (a)**

The four combinations of spin and valley have equal discs, so

n = 4 × k_F²/(4π) = k_F²/π,

n = 4 × mE_F/(2πħ²) = D_K E_F, with D_K = 2m/(πħ²).

At zero temperature electrons occupy the lowest states available. As long as E_F < Δ, an empty K state just above E_F costs less energy than any Q state, so the Q valleys stay empty. Once E_F reaches Δ, the bottom of Q is as cheap as the next K state. The onset condition is E_F = Δ, and

n_on = D_K Δ = 2mΔ/(πħ²).

For the given mass,

D_K = 2 × 0.5/(π × 0.0762) eV⁻¹ nm⁻² = 4.18 eV⁻¹ nm⁻².

Since 1 nm⁻² is 10¹⁴ cm⁻², multiplying by 0.1 eV gives

n_on = 0.418 nm⁻² = 4.18 × 10¹³ cm⁻².

The number and mass of the Q valleys do not appear. Before the onset they are empty, and only the energy of their lowest state matters.

The filled K discs have radius k_F = √(πn_on) = 1.15 nm⁻¹. For a hexagonal crystal with lattice constant a = 0.316 nm, a rough value for MoS₂, the distance from the zone centre to K is 4π/(3a). A Q minimum about halfway along that line is 2π/(3a) = 6.63 nm⁻¹ from K. The K disc covers about a sixth of this distance, so treating the valleys as separate pockets is consistent at this density.

**Solution of (b)**

Six Q valleys with one spin branch each have the density of states

D_Q = 6 × m_Q/(2πħ²), with m_Q = 0.6 m₀.

The ratio to the K value is

D_Q/D_K = (6 × 0.6)/(4 × 0.5) = 1.8.

Above the onset both kinds of valley are filled to the same Fermi level:

n = D_K E_F + D_Q(E_F − Δ).

Subtracting n_on = D_K Δ from both sides gives

n − n_on = (D_K + D_Q)(E_F − Δ).

The density in the Q valleys is n_Q = D_Q(E_F − Δ), and therefore

n_Q = [D_Q/(D_K + D_Q)](n − n_on) = (1.8/2.8)(n − n_on) = 0.643 (n − n_on).

About 64 percent of each added amount of charge enters Q. The Q density itself starts from zero without a jump; what changes abruptly is its slope.

This result shows what the double counting would do. At the density of the tempting solution, 2n_on, the Q valleys already hold 0.643 n_on. That is 0.643/2, or 32 percent, of all the electrons, at the point where the wrong formula says that the first one enters.

**Solution of (c)**

The sheet charge at onset has the magnitude

en_on = 6.69 μC/cm².

Apply Gauss's law to a flat box enclosing a piece of the channel. With a single gate and no field behind the channel, all the flux leaves through the oxide face. The field magnitude F obeys ε₀ε_r F = en_on, so

F = en_on/(ε₀ε_r) = 3.78 MV/cm for ε_r = 20.

The voltage across t = 5 nm of oxide is

Ft = 0.378 V/nm × 5 nm = 1.89 V.

The gate must also supply the Fermi energy. Hold the Fermi level of the channel fixed by a grounded contact. To fill K up to E_F, the K minimum must move down by E_F, which requires the electrostatic potential in the channel to rise by E_F/e. The gate potential lies a further Ft above the channel potential. Counted from the start of K filling, where n = 0 and F = 0, the gate voltage is

V = E_F/e + Ft = 0.10 V + 1.89 V = 1.99 V.

Here the oxide is assumed to hold no charge that changes with V, and the potential drop within the channel is neglected. That drop is not negligible in a real device: for electrons spread over a layer 0.6 nm thick, with a relative permittivity between 4 and 15, it would add roughly 0.1 to 0.5 V. An energy separation of 0.1 eV does not mean that a gate voltage of 0.1 V reaches the Q valleys: for this oxide, most of the voltage maintains the field that holds the charge.

Whether the oxide survives is a separate question. Taking 5 MV/cm as a rough breakdown field for HfO₂, the onset needs 0.76 of it. In SiO₂, with ε_r = 3.9, the same charge needs 19.4 MV/cm, nearly twice a rough breakdown field of 10 MV/cm. A single SiO₂ gate is therefore unsuitable for reaching this density, whatever its thickness, because F depends on the charge and the permittivity but not on t.

Leakage can be estimated by tunnelling through the tilted barrier. Let the barrier be φ = 2.0 eV above the channel Fermi level and the tunnelling mass m_ox = 0.2 m₀, both rough values. At distance z into the oxide the barrier has fallen to φ − eFz. At the gate it is φ_t = 2.0 − 1.89 = 0.11 eV. The semiclassical transmission is exp(−S), with

S = (2/ħ) ∫₀ᵗ √[2m_ox(φ − eFz)] dz.

Substituting u = φ − eFz, so that dz = −du/(eF), and integrating √u gives

S = [4√(2m_ox)/(3ħeF)] (φ^(3/2) − φ_t^(3/2)).

Here √(2m_ox)/ħ = √(2 × 0.2/0.0762) = 2.29 nm⁻¹ eV^(−1/2) and eF = 0.378 eV/nm. The bracket is 2.83 − 0.04 = 2.79 eV^(3/2), so S ≈ 22.6 and exp(−S) ≈ 1.6 × 10⁻¹⁰. If every channel electron strikes the barrier at a rough rate of 10¹⁵ s⁻¹, the current density is

6.69 × 10⁻⁶ C/cm² × 10¹⁵ s⁻¹ × 1.6 × 10⁻¹⁰ ≈ 1 A/cm².

This number is uncertain by several orders of magnitude. The same formula gives about 2 × 10³ A/cm² for φ = 1.5 eV, about 4 × 10² A/cm² for m_ox = 0.11 m₀ and about 7 × 10⁻³ A/cm² for m_ox = 0.3 m₀. A ten percent change in S alone changes the current about tenfold.

**Solution of (d)**

At temperature T a K state of energy E is occupied with probability 1/[exp((E − μ)/k_BT) + 1], where μ is the chemical potential. The K density is D_K times the integral of this probability from E = 0 upward. An antiderivative is −k_BT ln[1 + exp((μ − E)/k_BT)], as differentiation confirms. It vanishes at large E, so

n_K = D_K k_BT ln[1 + exp(μ/k_BT)].

For Q the integral starts at Δ:

n_Q = D_Q k_BT ln[1 + exp((μ − Δ)/k_BT)].

At 300 K, k_BT = 0.0259 eV. Keeping the total density at n_on and solving n_K + n_Q = n_on numerically gives μ = 0.081 eV. The Q valleys then hold 18 percent of the electrons, although μ is still below their minimum.

The low-temperature limit shows how the sharp onset returns. Write y = (μ − Δ)/k_BT. When k_BT is much smaller than Δ, the K density is nearly D_K μ = D_K(Δ + yk_BT). Setting the total equal to D_K Δ and dividing by D_K k_BT leaves

y + 1.8 ln(1 + eʸ) = 0,

whose solution is y ≈ −0.72. The electrons missing from K are those in Q, so

n_Q/n_on ≈ 0.72 k_BT/Δ.

The Q share at n_on falls to zero in proportion to T. Even at 300 K this estimate gives nearly 19 percent, close to the full solution.

At low density, where μ lies several k_BT below the K minimum, both logarithms reduce to their exponentials. The factor exp(μ/k_BT) cancels in the ratio:

n_Q/n_K = (D_Q/D_K) exp(−Δ/k_BT) = 1.8 × exp(−3.868) = 0.0376.

The Q share is 0.0376/1.0376, or 3.6 percent. At room temperature there is no density at which Q filling starts. The Q share is already a few percent in a nearly empty channel and grows as the channel fills. In this model the sharp onset becomes a gradual crossover: the part of each small addition of charge that enters Q rises from about 4 percent in a nearly empty channel to about 38 percent at n_on, and approaches 64 percent at high density.

**How firm is the zero-temperature number?**

Three changes to the K valleys can be sized at the same Δ.

First, the band need not stay parabolic up to 0.1 eV. A two-band massive Dirac model with gap E_g has

(E + E_g/2)² = (E_g/2)² + (ħvk)²,

where v is its velocity parameter. Expanding the left side and cancelling (E_g/2)² gives E(E + E_g) = (ħvk)². At small k this becomes E = (ħvk)²/E_g, which must equal ħ²k²/(2m). Hence (ħv)² = ħ²E_g/(2m), and

E(1 + E/E_g) = ħ²k²/(2m).

The relation n = k_F²/π is unchanged, so setting E = Δ multiplies n_on by 1 + Δ/E_g. For a rough gap of 1.8 eV the increase is 5.6 percent, to 4.4 × 10¹³ cm⁻². This is the value of the two-band model; coupling to further bands changes it, and a three-band tight-binding model of MoS₂ gives about 8 percent.

Second, spin-orbit coupling can split each K valley by δ. Two of the four discs then start at energy zero and two at δ. Each pair has density of states D_K/2, so for δ < Δ

n_on = (D_K/2)Δ + (D_K/2)(Δ − δ) = D_K(Δ − δ/2).

With δ = 0.003 eV, a rough value for MoS₂, the onset falls by 1.5 percent. Here Δ is measured from the lower branch.

Third, electrons interact. Exchange lowers an occupied K state through the other electrons of the same spin and valley. Let C = e²/(4πε₀) = 1.44 eV nm, and let κ = 10 be a rough effective permittivity for a channel between HfO₂ and vacuum. With static Thomas–Fermi screening, the interaction at momentum transfer ħq is

v(q) = 2πC/[κ(q + q_s)], with q_s = 2πCD_K/κ = 3.8 nm⁻¹.

The lowering X of a state on the Fermi circle is the integral of v over the filled disc, divided by (2π)². Use polar coordinates centred on that state. In the direction θ from the inward normal, the disc extends to R = 2k_F cos θ. Integrating r/(r + q_s) from 0 to R gives

X = [C/(2πκ)] ∫ [R − q_s ln(1 + R/q_s)] dθ,

with θ running from −π/2 to π/2. Without screening, q_s = 0 and the integral of R is 4k_F, so X = 2Ck_F/(πκ) = 0.105 eV, as large as Δ itself. Screening matters greatly: numerical integration with q_s included gives 0.019 eV.

If the empty Q states are not lowered, filling begins when E_F − X = Δ. Since X depends on density, this must be solved self-consistently. The numerical solution is 5.1 × 10¹³ cm⁻², about 22 percent above n_on. This is the effect of one term, not a corrected value. Exchange between valleys is left out here. It lowers the empty Q states, which works against the increase, but it also lowers each K valley through the electrons of the other. Which effect wins depends on the overlap of the K and Q wave functions and on the layer thickness, so even the sign of the net correction is not settled by this estimate. The estimate also omits the channel's own polarizability, dynamic correlation and any difference in how the remaining interaction energy shifts K and Q.

**Beside a real channel**

The parameters are in the rough regime of monolayer MoS₂. The density is high for a transistor with a solid oxide, where about 10¹³ cm⁻² is a rough typical scale; ionic gates can reach higher densities. The separation Δ is itself uncertain, because strain and the gate field can change it. Each 0.01 eV moves the onset by 4.2 × 10¹² cm⁻², or 10 percent of n_on. A room-temperature device also breaks the zero-temperature assumption: at 300 K the model puts 18 percent of the electrons in Q at n_on. That share omits the upper spin branches of Q, which would raise it. If exchange did delay the onset by the full 22 percent, the HfO₂ field would rise in the same proportion, to about 4.6 MV/cm, leaving little margin below the rough breakdown field. For these parameters, "about 4 × 10¹³ cm⁻²" is a fair statement of the ideal onset, and further digits describe the model rather than a material.

Numbers in the example were calculated in double precision.
